# Sheet density of a quarter monolayer of phosphorus on Si(001): verification in Python

```python
# Result under test: a coverage theta of phosphorus on Si(001) has the sheet
# density N_P = 2*theta/a^2, which is 1/(2 a^2), about 1.7e14 cm^-2, at theta = 1/4.
# a     : cubic lattice constant of silicon (nm)
# theta : phosphorus atoms per silicon atom of the ideal top (001) plane
# N_ML  : silicon atoms per unit area in one (001) plane (nm^-2)
# The formulas are tested by counting atoms of an explicitly built crystal.
import numpy as np
from scipy import constants as const
from scipy.spatial import cKDTree

a = const.physical_constants["lattice parameter of silicon"][0] * 1e9
theta = 0.25
per_cm2 = (const.centi / const.nano) ** 2      # nm^-2 to cm^-2

# Derived formulas
N_ML = 2 / a**2
N_P = theta * N_ML
site_side = a / np.sqrt(2)

# Explicit diamond crystal, one cubic cell thick
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
half = 85
ix, iy = np.meshgrid(np.arange(-half, half), np.arange(-half, half))
cells = np.column_stack([ix.ravel(), iy.ravel(), np.zeros(ix.size)])
crystal = a * (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)

radius = 80 * a
centre = a * np.array([0.137, 0.291])


def count_in_disc(points):
    return int(np.sum(np.sum((points - centre) ** 2, axis=1) < radius**2))


def disc_density(points):
    return count_in_disc(points) / (np.pi * radius**2)


# Every (001) plane has the same density; the planes are a/4 apart
heights = np.unique(np.round(crystal[:, 2], 9))
assert len(heights) == 4
assert np.allclose(np.diff(heights), a / 4, atol=1e-8)
plane_densities = []
for z in heights:
    plane = crystal[np.abs(crystal[:, 2] - z) < 1e-6][:, :2]
    plane_densities.append(disc_density(plane))
# tolerance: edge atoms of a finite disc
assert np.allclose(plane_densities, N_ML, rtol=5e-3)

# The surface mesh is a square of side a/sqrt(2)
top = crystal[np.abs(crystal[:, 2]) < 1e-6][:, :2]
neighbours = cKDTree(top).query(centre, k=1)[1]
near = cKDTree(top).query(top[neighbours], k=6)[0]
assert np.allclose(near[1:5], site_side, rtol=1e-8)
assert near[5] > 1.3 * site_side

# Dimerized surface: neighbours along [110] move together in pairs
along = np.array([1, 1]) / np.sqrt(2)
across = np.array([1, -1]) / np.sqrt(2)
i = np.rint(top @ along / site_side).astype(int)
j = np.rint(top @ across / site_side).astype(int)
dimer_length = 0.23                            # nm, rough
shift = (site_side - dimer_length) / 2
dimerized = top + np.where(i % 2 == 0, shift, -shift)[:, None] * along
pairs = cKDTree(dimerized).query_pairs(0.30, output_type="ndarray")
midpoints = dimerized[pairs].mean(axis=1)
dimerized_density = disc_density(dimerized)
dimer_density = disc_density(midpoints)
assert abs(dimerized_density / N_ML - 1) < 5e-3
assert abs(dimer_density * a**2 - 1) < 5e-3

# Three arrangements of phosphorus at a quarter monolayer
aligned = (i % 2 == 0) & (j % 2 == 0)
staggered = ((i % 4 == 0) & (j % 2 == 0)) | ((i % 4 == 2) & (j % 2 == 1))
random_sites = np.random.default_rng(7).random(len(top)) < theta
aligned_density = disc_density(top[aligned])
staggered_density = disc_density(top[staggered])
random_density = disc_density(top[random_sites])
assert abs(aligned_density * 2 * a**2 - 1) < 5e-3
assert abs(staggered_density * 2 * a**2 - 1) < 5e-3
scatter = np.sqrt((1 - theta) / (theta * count_in_disc(top)))
assert abs(random_density / N_P - 1) < 4 * scatter + 5e-3

# Spacing of phosphorus atoms in the aligned (square) arrangement
p_atoms = top[aligned]
p_index = cKDTree(p_atoms).query(centre, k=1)[1]
p_spacing = cKDTree(p_atoms).query(p_atoms[p_index], k=2)[0][1]
assert abs(p_spacing - np.sqrt(2) * a) < 1e-8

# Macroscopic road: mass density and molar mass only, no lattice constant
mass_density = 2.33                            # g/cm^3, rough
molar_mass = 28.09                             # g/mol
atoms_per_nm3 = mass_density * const.N_A / molar_mass * 1e-21
a_macro = (8 / atoms_per_nm3) ** (1 / 3)
N_P_macro = theta * 2 / a_macro**2
assert abs(N_P_macro / N_P - 1) < 5e-3         # three-figure input data
assert abs(N_P * per_cm2 / 1.7e14 - 1) < 0.01

# Effects left out of the ideal count (rough typical or chosen values)
coverage_error = 0.02                          # ML
missing_fraction = 0.03
miscut_deg = 0.5
contraction = 2e-4                             # linear, room temperature to 4 K
inactive_fraction = 0.10
spread = 1.0                                   # nm
change_coverage = 100 * coverage_error / theta
change_missing = -100 * missing_fraction
change_miscut = 100 * (np.cos(np.radians(miscut_deg)) - 1)
change_cooling = 100 * ((1 - contraction) ** -2 - 1)
assert change_coverage > max(map(abs, (change_missing, change_miscut,
                                       change_cooling)))
electrons = (1 - inactive_fraction) * N_P
volume_density = N_P / spread
silicon_volume_density = 8 / a**3

print(f"lattice constant a: {a:.4f} nm")
print(f"area of the a x a square: {a**2:.4f} nm^2")
print(f"area per surface site a^2/2: {a**2 / 2:.4f} nm^2")
print(f"side of the site square: {site_side:.4f} nm")
print(f"spacing of (001) planes a/4: {a / 4:.4f} nm")
print(f"monolayer density 2/a^2: {N_ML:.3f} nm^-2")
print(f"monolayer density 2/a^2: {N_ML * per_cm2:.3e} cm^-2")
print(f"coverage theta: {theta:.2f} ML")
print(f"phosphorus density: {N_P:.3f} nm^-2")
print(f"phosphorus density: {N_P * per_cm2:.3e} cm^-2")
print(f"area per phosphorus atom 2a^2: {2 * a**2:.4f} nm^2")
print(f"P spacing, square arrangement: {p_spacing:.4f} nm")
print(f"wrong answer, quarter per dimer: {theta / a**2:.3f} nm^-2")
print(f"disc radius for counting: {radius:.2f} nm")
print(f"Si atoms counted in disc: {count_in_disc(top)}")
print(f"counted Si density, top plane: {plane_densities[0]:.3f} nm^-2")
print(f"counted Si density, dimerized: {dimerized_density:.3f} nm^-2")
print(f"counted dimer density: {dimer_density:.3f} nm^-2")
print(f"counted P density, aligned: {aligned_density:.3f} nm^-2")
print(f"counted P density, staggered: {staggered_density:.3f} nm^-2")
print(f"counted P density, random: {random_density:.3f} nm^-2")
print(f"expected scatter, random: {100 * scatter:.1f} percent")
print(f"rough mass density used: {mass_density:.2f} g/cm^3")
print(f"molar mass used: {molar_mass:.2f} g/mol")
print(f"Si atoms per volume from these: {atoms_per_nm3:.2f} nm^-3")
print(f"lattice constant from these: {a_macro:.4f} nm")
print(f"P density from these: {N_P_macro:.3f} nm^-2")
print(f"coverage error assumed: {coverage_error:.2f} ML")
print(f"  change of P density: +/- {change_coverage:.1f} percent")
print(f"missing surface atoms: {100 * missing_fraction:.0f} percent")
print(f"  change of P density: {change_missing:.1f} percent")
print(f"wafer miscut: {miscut_deg:.1f} degree")
print(f"  change of P density: {change_miscut:.4f} percent")
print(f"linear contraction to 4 K, rough: {100 * contraction:.2f} percent")
print(f"  change of P density: {change_cooling:+.3f} percent")
print(f"inactive donors assumed: {100 * inactive_fraction:.0f} percent")
print(f"  electron sheet density: {electrons:.3f} nm^-2")
print(f"vertical spread assumed: {spread:.1f} nm")
print(f"  mean P volume density: {volume_density:.3f} nm^-3")
print(f"  Si volume density 8/a^3: {silicon_volume_density:.2f} nm^-3")
print("finished without a failed check")
```

Output:

```
lattice constant a: 0.5431 nm
area of the a x a square: 0.2950 nm^2
area per surface site a^2/2: 0.1475 nm^2
side of the site square: 0.3840 nm
spacing of (001) planes a/4: 0.1358 nm
monolayer density 2/a^2: 6.781 nm^-2
monolayer density 2/a^2: 6.781e+14 cm^-2
coverage theta: 0.25 ML
phosphorus density: 1.695 nm^-2
phosphorus density: 1.695e+14 cm^-2
area per phosphorus atom 2a^2: 0.5899 nm^2
P spacing, square arrangement: 0.7681 nm
wrong answer, quarter per dimer: 0.848 nm^-2
disc radius for counting: 43.45 nm
Si atoms counted in disc: 40210
counted Si density, top plane: 6.780 nm^-2
counted Si density, dimerized: 6.782 nm^-2
counted dimer density: 3.391 nm^-2
counted P density, aligned: 1.696 nm^-2
counted P density, staggered: 1.696 nm^-2
counted P density, random: 1.677 nm^-2
expected scatter, random: 0.9 percent
rough mass density used: 2.33 g/cm^3
molar mass used: 28.09 g/mol
Si atoms per volume from these: 49.95 nm^-3
lattice constant from these: 0.5431 nm
P density from these: 1.695 nm^-2
coverage error assumed: 0.02 ML
  change of P density: +/- 8.0 percent
missing surface atoms: 3 percent
  change of P density: -3.0 percent
wafer miscut: 0.5 degree
  change of P density: -0.0038 percent
linear contraction to 4 K, rough: 0.02 percent
  change of P density: +0.040 percent
inactive donors assumed: 10 percent
  electron sheet density: 1.526 nm^-2
vertical spread assumed: 1.0 nm
  mean P volume density: 1.695 nm^-3
  Si volume density 8/a^3: 49.94 nm^-3
finished without a failed check
```
